# Si–H under warm carriers: which vibrational level breaks, and what moves it

**Question.** A Si–H bond needs $E_a$ = 2.6 eV to break from its vibrational ground level, and the carriers reaching it have $E$ = 1.8 eV. The lattice is at 300 K. I change one condition at a time: carrier energy, carrier flux, lattice temperature, vibrational quantum. Which way does the breaking rate go, by how much, and what happens to its dependence on current?

## Premises

- The bond is a ladder of equally spaced levels $i=0,1,\dots,N$, with an assumed quantum $\hbar\omega$ = 0.25 eV. I keep the levels with $i\hbar\omega<E_a$, so $N=10$.
- Only jumps between neighbouring levels occur. For the pair $i,\,i+1$ the rates are $(i+1)u$ upward and $(i+1)d$ downward. Breaking is slow enough to leave the populations undisturbed.
- Carriers drive steps up and down with the same coefficient $G$, proportional to their flux $J$. The lattice adds $w$ downward and $wb$ upward, with $b=e^{-\hbar\omega/k_BT}$. I assume $g=G/w$ = 0.01.
- One carrier breaks the bond from level $i$ at the rate $CJ(E-E_a+i\hbar\omega)^p$ if the bracket is positive, and at zero rate otherwise. I assume $p$ = 10.
- All carriers have the same energy. In each change, everything not named stays fixed, including $C$, $w$ and $E_a$.

The numbers below are therefore those of this model bond.

## The result I will lean on

With zero net flow between neighbouring levels, the populations are $P_i=r^i/Z$, where $Z=\sum_i r^i$ and

$$r=\frac{u}{d}=\frac{g+b}{g+1}.$$

I define the vibrational temperature by $r=e^{-\hbar\omega/k_BT_v}$ and write $\lambda=\ln(1/r)=\hbar\omega/k_BT_v$. The energy shortfall, counted in quanta, is $\delta=(E_a-E)/\hbar\omega$. Then

$$\Gamma=CJ(\hbar\omega)^p\,\frac{S}{Z},\qquad S=\sum_{i>\delta} r^i(i-\delta)^p .$$

Treating $i$ as continuous, I set the derivative of $-\lambda i+p\ln(i-\delta)$ to zero:

$$i^*=\delta+\frac{p}{\lambda}\quad\Longleftrightarrow\quad E-E_a+i^*\hbar\omega=p\,k_BT_v .$$

The population falls with $i$ and the breaking coefficient rises. They balance where the carrier has an excess $p\,k_BT_v$ over what is needed.

**Whole levels.** The ratio of successive terms is $r\left[1+1/(i-\delta)\right]^p$. It falls with $i$ and passes through 1 at

$$i-\delta=X=\frac{1}{e^{\lambda/p}-1}.$$

The largest term is thus at the smallest level with $i-\delta\ge X$, provided the ladder reaches it. Since $1-e^{-v}<v<e^{v}-1$ for $v>0$, $X$ lies between $p/\lambda-1$ and $p/\lambda$. Two consequences follow. When $i^*$ lies inside the ladder, the largest term is less than one level away from it. And the ground level takes over at $E=E_a+X\hbar\omega$, which is below $E_a+p\,k_BT_v$.

**Current exponent.** Let $\langle i\rangle_b$ be the mean level weighted by the terms of $S$, and $\langle i\rangle_0$ the mean weighted by the populations. Differentiating $\ln\Gamma$ gives

$$n=\frac{d\ln\Gamma}{d\ln J}=1+s\left(\langle i\rangle_b-\langle i\rangle_0\right),\qquad s=\frac{d\ln r}{d\ln J}=\frac{g}{g+b}-\frac{g}{1+g}.$$

For $b\ll g\ll1$ this tends to $1+\langle i\rangle_b$. The familiar-looking $i^*+1$ then follows if the mean level is close to $i^*$.

**A smooth form.** For $E<E_a$ I replace the sum by an integral from $i=\delta$ to infinity:

$$S\approx\frac{p!}{\lambda^{p+1}}\,e^{-\lambda\delta},\qquad \langle i\rangle_b\approx\delta+\frac{p+1}{\lambda}.$$

The exponential is $e^{-(E_a-E)/k_BT_v}$: the missing energy is paid for at the vibrational temperature.

## Starting point

I get $r$ = 0.00996, $k_BT_v$ = 54.2 meV and $\delta$ = 3.20. Levels 0 to 3 cannot break at all. Level 4 can, but its excess energy is small, and the largest term is at level 5. The continuous optimum is $i^*$ = 5.37. Levels 5 and 6 together carry 89.1 percent of the breaking.

The mean breaking level is 5.59 and the current exponent is $n$ = 6.49, against $i^*+1$ = 6.37. The integral differs from the sum by 0.34 percent here, so I can use it for reasoning.

## Change 1: carriers gain one quantum

*Carrier energy goes from 1.8 to 2.05 eV.*

**Reasoning.** The carrier now supplies one quantum that the ladder had to supply before. Every open level can be replaced by the one below it, which is more populated by $1/r$. So I expect the optimum to drop by one level, the rate to rise by $1/r$ = 100, and the exponent to drop by $s$ = 0.984.

**Calculation.** Shifting the index in the sum gives, for $\delta\ge0$,

$$S(\delta-1)=\frac{S(\delta)}{r}+r^N(N+1-\delta)^p .$$

The last term comes from the top of the ladder and makes up a fraction 1.1 × 10⁻⁶ of the new sum. The full sums give a rate factor of 100 and an exponent of 5.50. The largest term moves from level 5 to level 4.

## Change 2: twice the carrier flux

*$J$ doubles, hence $g$ doubles. The carrier energy is back at 1.8 eV.*

**Reasoning.** More flux means more breaking attempts and a hotter ladder. A hotter ladder has a smaller $\lambda$, so $i^*$ moves up. If the exponent stayed at its starting value, the rate would rise by $2^n$ = 89.7. But the mean breaking level rises too, so I expect more than that.

**Calculation.** The rate rises by a factor 101. The exponent at the doubled flux is 6.84, and the factor lies between the powers of 2 formed with the old and the new exponent. The optimum moves to $i^*$ = 5.75, and the largest term passes from level 5 to level 6.

Changes 1 and 2 both speed up breaking, yet they move the dominant level in opposite directions. Energy replaces preheating; flux strengthens it.

## Change 3: a hotter lattice

*The lattice goes from 300 to 400 K at the original flux.*

**Reasoning.** Temperature enters through $b$, which adds to $g$ in the numerator of $r$. The ladder heats up, so the rate must rise. To first order in $\ln r$,

$$\frac{\Gamma'}{\Gamma}\approx\left(\frac{r'}{r}\right)^{\langle i\rangle_b-\langle i\rangle_0},$$

which gives 1.41. The exponent is less obvious. The mean breaking level goes up slightly, which pushes $n$ up. But a larger part of $r$ is now thermal and does not respond to current, which pushes $n$ down through $s$. I have to compare the two.

**Calculation.** The rate factor is 1.42. The mean breaking level goes from 5.59 to 5.62, while $s$ falls from 0.984 to 0.924. The second effect wins, and the exponent falls to 6.18.

This is a warning about reading a level from a measured exponent. Here the exponent goes down while the breaking level goes up.

## Change 4: a softer vibration

*The quantum goes from 0.25 eV to an assumed 0.22 eV, at 300 K. The ladder now reaches level 11.*

**Reasoning.** My first impulse is that smaller steps are easier to climb. But at fixed $r$ each step costs the same factor in population, and more steps are needed to cover the same missing energy. So the rate should fall. With $r$ held, the smooth form gives

$$\frac{\Gamma'}{\Gamma}\approx\left(\frac{\hbar\omega'}{\hbar\omega}\right)^p e^{-\lambda(\delta'-\delta)},$$

or 0.0373. The softer mode also has a larger $b$, so $r$ increases a little and the actual fall should be milder.

**Calculation.** The full sums give 0.0403. The optimum moves up to $i^*$ = 5.81, the largest term is at level 6, and the exponent is 6.84. The sign is as reasoned, and the correction from $r$ has the expected direction.

## Change 5: carriers above the bond energy

*Carrier energy goes from 1.8 to 3.1 eV, with the original quantum.*

**Reasoning.** No preheating is required now, since $E>E_a$. Does that make it pure single-carrier breaking from the ground level? The continuous estimate would ask for $E$ above $E_a+p\,k_BT_v$ = 3.14 eV, which these carriers do not have. The condition for whole levels asks for $E_a+X\hbar\omega$ = 3.03 eV, which they do have. So the ground level should give the largest term, though level 1 should still matter.

For the rate, the exponential rule suggests a factor $e^{\Delta E/k_BT_v}$ = 2.56 × 10¹⁰. That must be too large: shifting the ladder this far down would also count a level $-1$, which does not exist.

**Calculation.** The rate factor is 2.40 × 10¹⁰, below the exponential estimate. The ground level supplies 59.3 percent of the breaking, and the exponent is 1.46, not 1. Being the largest term is a weaker property than being the sole one. The remaining levels still carry a current-dependent population.

## Summary

Rates are relative to the starting point.

| Condition | $i^*$ | Largest term | Exponent $n$ | Rate |
|---|---|---|---|---|
| Start | 5.37 | 5 | 6.49 | 1 |
| $E$ = 2.05 eV | 4.37 | 4 | 5.50 | 100 |
| Flux doubled | 5.75 | 6 | 6.84 | 101 |
| $T$ = 400 K | 5.40 | 5 | 6.18 | 1.42 |
| $\hbar\omega$ = 0.22 eV | 5.81 | 6 | 6.84 | 0.0403 |
| $E$ = 3.1 eV | 0.170 | 0 | 1.46 | 2.40 × 10¹⁰ |

What I keep from this: first find the excess $p\,k_BT_v$ and convert it into a level. Then ask whether the change alters the missing energy, the vibrational temperature or the size of a quantum. That gives the direction of the level. The current exponent needs one more question: how much of $r$ is driven by current.